# Why s and p Reflectances Split at Second Order in Angle: a program that tests the result

```python
"""
Result under test: for a planar stack of isotropic, nonmagnetic layers,
    r_s - r_p = D s^2 + O(s^4),   R_s - R_p = C s^2 + O(s^4),
    D = (i k0/2) * integral of (eps-1)(E0^2 + H0^2/eps) dz,
    C = 2 Re(conj(r0) D).
s = sin(angle of incidence in vacuum), k0 = 2 pi / wavelength,
eps = n^2 = permittivity, r = reflection amplitude of the tangential
electric field, R = |r|^2, r0 = r at normal incidence, E0 and H0 =
tangential fields at normal incidence for unit incident amplitude.
Time factor exp(-i omega t); lengths in nm; layers listed from the top
as (refractive index, thickness).
"""
import numpy as np
from scipy.linalg import expm
from scipy import constants as const


def fresnel(layers, n_sub, s, pol, lam):
    """Reflection amplitude by recursion over Fresnel coefficients."""
    n = np.array([1.0] + [a for a, _ in layers] + [n_sub], complex)
    d = [0.0] + [b for _, b in layers] + [0.0]
    q = np.sqrt(n**2 - s**2)
    y = q if pol == "s" else n**2 / q
    r = 0.0
    for j in range(len(n) - 2, -1, -1):
        f = (y[j] - y[j + 1]) / (y[j] + y[j + 1])
        e = r * np.exp(4j * np.pi / lam * q[j + 1] * d[j + 1])
        r = (f + e) / (1 + f * e)
    return r


def difference(layers, n_sub, s, lam):
    """R_s - R_p at finite angle."""
    return (abs(fresnel(layers, n_sub, s, "s", lam))**2
            - abs(fresnel(layers, n_sub, s, "p", lam))**2)


def from_normal_fields(layers, n_sub, lam):
    """r0, D and C from the normal-incidence field alone."""
    k0 = 2 * np.pi / lam
    x, w = np.polynomial.legendre.leggauss(14)
    E, H = 1.0 + 0j, complex(n_sub)
    total = (n_sub**2 - 1) * 2 * 1j / (2 * k0 * n_sub)
    for n, d in reversed(layers):
        u = np.append(d * (x + 1) / 2, d)   # height above layer bottom
        c, t = np.cos(k0 * n * u), np.sin(k0 * n * u)
        Eu, Hu = E * c - 1j * H / n * t, H * c - 1j * n * E * t
        g = (n**2 - 1) * (Eu**2 + Hu**2 / n**2)
        total += d / 2 * np.sum(w * g[:-1])
        E, H = Eu[-1], Hu[-1]
    r0 = (E - H) / (E + H)
    D = 0.5j * k0 * total / ((E + H) / 2)**2
    return r0, D, 2 * (np.conj(r0) * D).real


def vector_reflection(tensors, n_sub, k, lam):
    """2x2 tangential reflection tensor for layers (3x3 eps, thickness)
    and in-plane wavevector k in units of k0, from Maxwell's equations
    for the state (Ex, Ey, Hy, -Hx)."""
    k = np.array(k, float)
    m = np.array([k[1], -k[0]])
    one = np.eye(2)

    def admittance(eps):
        q = np.sqrt(eps - k @ k + 0j)
        return q * one + np.outer(k, k) / q

    state = np.vstack([one, admittance(n_sub**2)])
    for e, d in reversed(tensors):
        ezz, col, row = e[2, 2], e[:2, 2], e[2, :2]
        M = np.block([
            [-np.outer(k, row) / ezz, one - np.outer(k, k) / ezz],
            [e[:2, :2] - np.outer(col, row) / ezz - np.outer(m, m),
             -np.outer(col, k) / ezz]])
        state = expm(-2j * np.pi / lam * d * M) @ state
    E, h = state[:2], np.linalg.solve(admittance(1.0), state[2:])
    return (E - h) @ np.linalg.inv(E + h)


def as_tensors(layers):
    return [(n**2 * np.eye(3, dtype=complex), d) for n, d in layers]


# ---------- mirror in the regime of an EUV lithography mirror ----------
lam = 13.5
n_heavy, n_light = 0.924 + 0.006j, 0.999 + 0.002j   # rough values
d_heavy, d_light, pairs = 2.8, 4.2, 40
n_sub = n_light
mirror = [(n_light, d_light), (n_heavy, d_heavy)] * pairs
# a strongly contrasting stack, to test far from the EUV regime
strong = [(1.5 + 0j, 3.1), (2.3 + 0.1j, 1.7), (0.4 + 2.0j, 0.6)]
strong_sub = 1.8 + 0.3j

# ---------- coefficient: finite-angle Fresnel against the integral -----
for st, sub in ((mirror, n_sub), (strong, strong_sub)):
    r0, D, C = from_normal_fields(st, sub, lam)
    assert abs(r0 - fresnel(st, sub, 0.0, "s", lam)) < 1e-10
    assert abs(r0 - fresnel(st, sub, 0.0, "p", lam)) < 1e-10

    def amp(s):
        return (fresnel(st, sub, s, "s", lam)
                - fresnel(st, sub, s, "p", lam)) / s**2

    def refl(s):
        return difference(st, sub, s, lam) / s**2

    h = 0.005   # extrapolation removes the next term of the series
    assert abs((4 * amp(h) - amp(2 * h)) / 3 - D) < 1e-4 * abs(D)
    assert abs((4 * refl(h) - refl(2 * h)) / 3 - C) < 1e-4 * abs(D)

r0, D, C = from_normal_fields(mirror, n_sub, lam)
R0 = abs(r0)**2
rem = [difference(mirror, n_sub, s, lam) - C * s**2
       for s in (0.005, 0.01)]
assert abs(rem[1] / rem[0] / 16 - 1) < 0.05   # remainder goes as s^4

# ---------- limits: one interface, and weak single scattering ----------
ri, Di, _ = from_normal_fields([], strong_sub, lam)
s = 0.003
gap = (fresnel([], strong_sub, s, "s", lam)
       - fresnel([], strong_sub, s, "p", lam)) / s**2
assert abs(gap - 2 * ri / strong_sub) < 1e-4 * abs(gap)
assert abs(Di - 2 * ri / strong_sub) < 1e-12
rw, Dw, _ = from_normal_fields([(1 + 1e-5 + 0j, 3.0)], 1.0, lam)
assert abs(Dw / rw - 2) < 1e-3

# ---------- tensor form at an arbitrary azimuth ------------------------
for st, sub in ((mirror, n_sub), (strong, strong_sub)):
    s, az = 0.2, 0.7
    u = np.array([np.cos(az), np.sin(az)])
    rs, rp = (fresnel(st, sub, s, p, lam) for p in "sp")
    tensor = vector_reflection(as_tensors(st), sub, s * u, lam)
    expected = rs * np.eye(2) + (rp - rs) * np.outer(u, u)
    assert np.max(abs(tensor - expected)) < 1e-9

# ---------- controls: break each symmetry in turn ----------------------
def R_p_and_s(tensors, s):
    r = vector_reflection(tensors, strong_sub, (s, 0.0), lam)
    return abs(r[0, 0])**2, abs(r[1, 1])**2


aniso = as_tensors(strong)
aniso[1][0][0, 0] *= 1.1           # quarter turn broken, half turn kept
px, sy = R_p_and_s(aniso, 0.0)
aniso_gap = sy - px
assert abs(aniso_gap) > 1e-3
odd_aniso = R_p_and_s(aniso, 0.1)[0] - R_p_and_s(aniso, -0.1)[0]
assert abs(odd_aniso) < 1e-11
magnet = as_tensors(strong)
magnet[1][0][0, 2], magnet[1][0][2, 0] = 0.3j, -0.3j   # half turn and reciprocity broken
odd = [R_p_and_s(magnet, s)[0] - R_p_and_s(magnet, -s)[0]
       for s in (0.01, 0.02)]
assert abs(odd[0]) > 1e-6 and abs(odd[1] / odd[0] - 2) < 0.04

# ---------- saturation by multiple reflection --------------------------
ratio = {}
for N in (1, 5, 10, 20, 40):
    a, _, c = from_normal_fields(mirror[:2 * N], n_sub, lam)
    ratio[N] = c / abs(a)**2
assert abs(ratio[1] / 4 - 1) < 0.15   # single scattering, index near 1
assert ratio[5] > 2 * ratio[40]
lossless = [(n_light.real + 0j, d_light),
            (n_heavy.real + 0j, d_heavy)] * 150
a, D_ll, C_ll = from_normal_fields(lossless, n_light.real, lam)
assert abs(a)**2 > 0.99999 and abs(C_ll) < 1e-3 and abs(D_ll) > 0.01

# ---------- worked example ---------------------------------------------
energy = const.h * const.c / (lam * 1e-9) / const.e
print(f"wavelength {lam} nm, photon energy {energy:.2f} eV")
print(f"heavy layer: n = {n_heavy:.3f}, {d_heavy} nm")
print(f"light layer (on top) and substrate: n = {n_light:.3f}")
print(f"light layer {d_light} nm; period {d_heavy + d_light:.1f} nm")
print(f"bilayers: {pairs}")
print(f"r0 = {r0:.4f}, R0 = {100 * R0:.2f} %")
print(f"D = {D:.4f}, C = {C:.4f} (per unit s^2)")
print(f"single-scattering value 4 R0 = {4 * R0:.4f}")
print("angle deg | R_s % | R_p % | R_s-R_p % | C s^2 %")
for deg in (0, 1, 2, 4, 6, 8, 10, 12, 15):
    s = np.sin(np.radians(deg))
    Rs, Rp = (abs(fresnel(mirror, n_sub, s, p, lam))**2 for p in "sp")
    print(f"{deg:3d} | {100*Rs:.3f} | {100*Rp:.3f} | "
          f"{100*(Rs-Rp):.4f} | {100*C*s**2:.4f}")
s6 = np.sin(np.radians(6))
rs, rp = (fresnel(mirror, n_sub, s6, p, lam) for p in "sp")
print(f"phase r_s minus r_p at 6 deg: {1e3*np.angle(rs/rp):.3f} mrad")
print(f"  from Im(D/r0) s^2: {1e3*(D/r0).imag*s6**2:.3f} mrad")
for N, v in ratio.items():
    print(f"C/R0 for {N} bilayers: {v:.3f}")
print(f"lossless, 150 bilayers: 1-R0 = {1-abs(a)**2:.1e}, "
      f"C = {C_ll:.1e}, |D| = {abs(D_ll):.3f}")
print(f"control, 10% in-plane anisotropy: R_s-R_p at 0 deg = "
      f"{100*aniso_gap:.3f} %")
print(f"control, magnetized: R_p(s)-R_p(-s) = {100*odd[0]:.4f} % "
      f"at s=0.01, {100*odd[1]:.4f} % at s=0.02")

# ---------- size of neglected effects ----------------------------------
base = difference(mirror, n_sub, s6, lam)
t = 0.8
n_mix = np.sqrt((n_heavy**2 + n_light**2) / 2)
mixed = [(n_light, d_light - t), (n_mix, t),
         (n_heavy, d_heavy - t), (n_mix, t)] * pairs
film = [(0.97 + 0.01j, 2.5)] + mirror
n_abs = n_heavy.real + 1.2j * n_heavy.imag
absorbing = [(n_light, d_light), (n_abs, d_heavy)] * pairs
warm = [(n, d * (1 + 1e-5 * 50)) for n, d in mirror]
print("neglected effects: R0 % | R_s-R_p at 6 deg %")
print(f"ideal mirror: {100*R0:.2f} | {100*base:.4f}")
for name, st in (("0.8 nm mixed interfaces", mixed),
                 ("2.5 nm surface film, n=0.97+0.01i", film),
                 ("heavy-layer absorption +20%", absorbing),
                 ("50 K warmer, expansion 1e-5 per K", warm)):
    R = abs(fresnel(st, n_sub, 0.0, "s", lam))**2
    print(f"{name}: {100*R:.2f} | "
          f"{100*difference(st, n_sub, s6, lam):.4f}")
fan = np.mean([difference(mirror, n_sub, np.sin(np.radians(x)), lam)
               for x in np.linspace(1, 11, 101)])
band = np.mean([difference(mirror, n_sub, s6, x)
                for x in np.linspace(0.99 * lam, 1.01 * lam, 101)])
print(f"R_s-R_p, plain mean of equally spaced angles, 1 to 11 deg: {100*fan:.4f} %")
print(f"R_s-R_p at 6 deg, plain mean of equally spaced wavelengths, +-1% band: {100*band:.4f} %")
sigma = 0.15
loss = 1 - np.exp(-(4 * np.pi * sigma / lam)**2)
print(f"specular loss, {sigma} nm rms roughness: {100*loss:.2f} % of R")
R_axis = []
for f in (1.005, 0.995):
    n_ax = np.sqrt(1 + f * (n_heavy**2 - 1))
    st = [(n_light, d_light), (n_ax, d_heavy)] * pairs
    R_axis.append(abs(fresnel(st, n_sub, 0.0, "s", lam))**2)
print(f"1% in-plane anisotropy of heavy eps-1: R difference at 0 deg "
      f"{100*(R_axis[0]-R_axis[1]):.4f} %")
print("verified")
```

Output:

```
wavelength 13.5 nm, photon energy 91.84 eV
heavy layer: n = 0.924+0.006j, 2.8 nm
light layer (on top) and substrate: n = 0.999+0.002j
light layer 4.2 nm; period 7.0 nm
bilayers: 40
r0 = -0.6916-0.4667j, R0 = 69.61 %
D = -0.4703+0.0410j, C = 0.6123 (per unit s^2)
single-scattering value 4 R0 = 2.7845
angle deg | R_s % | R_p % | R_s-R_p % | C s^2 %
  0 | 69.613 | 69.613 | -0.0000 | 0.0000
  1 | 69.701 | 69.683 | 0.0186 | 0.0186
  2 | 69.959 | 69.885 | 0.0737 | 0.0746
  4 | 70.871 | 70.583 | 0.2877 | 0.2979
  6 | 72.013 | 71.370 | 0.6432 | 0.6690
  8 | 72.889 | 71.665 | 1.2234 | 1.1859
 10 | 72.666 | 70.250 | 2.4155 | 1.8463
 12 | 68.912 | 62.835 | 6.0773 | 2.6467
 15 | 21.507 | 7.273 | 14.2348 | 4.1015
phase r_s minus r_p at 6 deg: 1.614 mrad
  from Im(D/r0) s^2: -3.890 mrad
C/R0 for 1 bilayers: 4.325
C/R0 for 5 bilayers: 4.002
C/R0 for 10 bilayers: 3.237
C/R0 for 20 bilayers: 1.811
C/R0 for 40 bilayers: 0.880
lossless, 150 bilayers: 1-R0 = 2.1e-09, C = 1.0e-07, |D| = 0.437
control, 10% in-plane anisotropy: R_s-R_p at 0 deg = -5.734 %
control, magnetized: R_p(s)-R_p(-s) = 0.0109 % at s=0.01, 0.0217 % at s=0.02
neglected effects: R0 % | R_s-R_p at 6 deg %
ideal mirror: 69.61 | 0.6432
0.8 nm mixed interfaces: 67.68 | 0.6818
2.5 nm surface film, n=0.97+0.01i: 67.50 | 0.6279
heavy-layer absorption +20%: 66.42 | 0.6804
50 K warmer, expansion 1e-5 per K: 69.34 | 0.6428
R_s-R_p, plain mean of equally spaced angles, 1 to 11 deg: 0.9633 %
R_s-R_p at 6 deg, plain mean of equally spaced wavelengths, +-1% band: 0.6931 %
specular loss, 0.15 nm rms roughness: 1.93 % of R
1% in-plane anisotropy of heavy eps-1: R difference at 0 deg 0.3056 %
verified
```
